# Weak-field Hall factor of a nondegenerate two-dimensional electron gas: a program that tests the result

```python
# RESULT UNDER TEST: weak-field Hall factor r = <tau^2>/<tau>^2 of a
# nondegenerate two-dimensional gas; r = 1 for constant tau, 3/2 for tau ~ E.
# x = E/kT is reduced kinetic energy, tau the momentum lifetime, < > the average
# with weight x exp(-x), omega the cyclotron frequency, n the sheet density.
# |R_H| = r/(e n); drift mobility = e<tau>/m; Hall mobility = r * drift mobility.
# The example is a cooled silicon (100) MOS Hall bar with rough typical inputs.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma, ai_zeros

# Quadrature in t = sqrt(x), which makes half-integer powers smooth.
nodes, weights = np.polynomial.legendre.leggauss(400)
t = 4.0 * (nodes + 1.0)
x = t**2
dx = 4.0 * weights * 2.0 * t


def average(values, reduced_fermi=None, weight_power=1.0):
    if reduced_fermi is None:
        thermal = np.exp(-x)
    else:
        f = 1.0 / (np.exp(x - reduced_fermi) + 1.0)
        thermal = f * (1.0 - f)
    w = dx * x**weight_power * thermal
    return np.sum(w * values) / np.sum(w)


def hall_factor(tau, reduced_fermi=None, weight_power=1.0):
    first = average(tau, reduced_fermi, weight_power)
    return average(tau**2, reduced_fermi, weight_power) / first**2


def finite_field_factor(tau, omega):
    denominator = 1.0 + (omega * tau)**2
    a = average(tau / denominator)
    b = average(tau**2 / denominator)
    return b / (a**2 + omega**2 * b**2)


def boltzmann_grid(kernel, omega):
    """Solve the linear Boltzmann equation on angles; return Hall factor, <tau>."""
    count = 32
    theta = 2.0 * np.pi * np.arange(count) / count
    difference = theta[:, None] - theta[None, :]
    off = ~np.eye(count, dtype=bool)
    index = np.arange(count)
    sign = (-1.0)**(index[:, None] - index[None, :])
    derivative = np.zeros((count, count))
    derivative[off] = 0.5 * sign[off] / np.tan(difference[off] / 2.0)
    energies, energy_weights = np.polynomial.laguerre.laggauss(40)
    sxx = syx = carrier_weight = 0.0
    for energy, weight in zip(energies, energy_weights):
        rate = np.zeros((count, count))
        rate[off] = kernel(energy, difference[off]) / count
        collision = np.diag(rate.sum(axis=1)) - rate
        vx = np.sqrt(energy) * np.cos(theta)
        vy = np.sqrt(energy) * np.sin(theta)
        # The uniform matrix fixes the conserved, current-free angular mode.
        matrix = collision + omega * derivative + np.ones((count, count)) / count
        response = np.linalg.solve(matrix, vx)
        sxx += weight * np.mean(vx * response)
        syx += weight * np.mean(vy * response)
        carrier_weight += weight * np.mean(vx**2)
    factor = carrier_weight * syx / (omega * (sxx**2 + syx**2))
    return factor, sxx / carrier_weight


def short_range(energy, angle):
    return np.ones_like(angle)


def bare_coulomb(energy, angle):
    return 1.0 / (4.0 * energy * np.sin(angle / 2.0)**2)


# Hall factors from the kinetic equation with explicit scattering kernels.
grid_constant, _ = boltzmann_grid(short_range, 1e-4)
grid_linear, grid_mean_tau = boltzmann_grid(bare_coulomb, 1e-4)
assert abs(grid_constant - 1.0) < 1e-5
assert abs(grid_linear - 1.5) < 1e-5
omega_test = 0.5 / grid_mean_tau
grid_finite, _ = boltzmann_grid(bare_coulomb, omega_test)
assert abs(grid_finite - finite_field_factor(x / 2.0, 0.5)) < 1e-3
assert abs(finite_field_factor(x / 2.0, 1000.0) - 1.0) < 1e-4

# Power-law formula against direct energy quadrature.
for power in (-0.5, 0.0, 0.5, 1.0, 1.5):
    formula = gamma(2 + 2 * power) / gamma(2 + power)**2
    assert abs(hall_factor(x**power) - formula) < 1e-8
r_constant = hall_factor(np.ones_like(x))
r_linear = hall_factor(x)
r_three_dimensional = hall_factor(x, weight_power=1.5)
assert abs(r_three_dimensional - 7.0 / 5.0) < 1e-8

# Two-dimensional Coulomb phase shifts, checked by radial integration.


def radial_phase(angular_number, eta):
    ell = angular_number - 0.5
    start, end = 1e-4, 400.0
    slope = eta / (ell + 1.0)
    u = start**(ell + 1) * (1 + slope * start)
    du = (ell + 1) * start**ell + slope * (ell + 2) * start**(ell + 1)

    def equation(r, y):
        return [y[1], (ell * (ell + 1) / r**2 + 2 * eta / r - 1) * y[0]]

    y = solve_ivp(equation, (start, end), [u, du], method="DOP853",
                  rtol=1e-9, atol=1e-11).y[:, -1]
    local_k = np.sqrt(1 - 2 * eta / end - ell * (ell + 1) / end**2)
    return np.arctan2(local_k * y[0], y[1])


eta_test = 0.7
phases = [radial_phase(number, eta_test) for number in range(3)]
for number in range(2):
    shift = phases[number + 1] - phases[number] + np.pi / 2
    expected = eta_test**2 / ((number + 0.5)**2 + eta_test**2)
    assert abs(np.sin(shift)**2 - expected) < 0.01  # finite outer radius
partial = np.arange(100000) + 0.5
wave_sum = 2 * np.sum(eta_test**2 / (partial**2 + eta_test**2))
assert abs(wave_sum - np.pi * eta_test * np.tanh(np.pi * eta_test)) < 1e-4


def coulomb_tau(eta):
    return 1.0 / (eta * np.tanh(np.pi * eta))


r_strong = hall_factor(coulomb_tau(100.0 / t))
assert abs(hall_factor(coulomb_tau(1e-3 / t)) - 1.5) < 1e-4
assert abs(r_strong - 32 / (9 * np.pi)) < 1e-6

# Triangular-well ground level and mean depth by diagonalization.
airy = -ai_zeros(2)[0]
step = 0.01
depth_grid = step * np.arange(1, 1500)
levels, states = eigh_tridiagonal(
    2 / step**2 + depth_grid, -np.ones(len(depth_grid) - 1) / step**2,
    select="i", select_range=(0, 1))
assert np.max(np.abs(levels - airy)) < 1e-3
assert abs(np.sum(states[:, 0]**2 * depth_grid) - 2 * airy[0] / 3) < 1e-3

# Example inputs, in SI units inside the program.
e, hbar, kb, m0 = const.e, const.hbar, const.k, const.m_e
temperature, room_temperature = 77.0, 300.0
density, depletion = 5e14, 1e16
drift_mobility, magnetic_field = 0.5, 0.1
current, width = 100e-9, 100e-6
mt, ml = 0.19 * m0, 0.916 * m0
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
eps_mean = (eps_si + eps_ox) / 2
sound_speed = 9000.0
kt = kb * temperature
mean_tau = drift_mobility * mt / e
hall_voltage = current * magnetic_field / (e * density)

# Effects left out of the simple model.
mu_b = drift_mobility * magnetic_field
r_field = finite_field_factor(x / 2, mu_b)
state_density = 2 * mt * kt / (np.pi * hbar**2)  # two valleys and two spins
reduced_fermi = np.log(np.expm1(density / state_density))
r_degenerate = hall_factor(x, reduced_fermi)
surface_field = e * depletion / eps_si


def well_scales(mass):
    length = (hbar**2 / (2 * mass * e * surface_field))**(1 / 3)
    return length, e * surface_field * length


length_l, energy_l = well_scales(ml)
_, energy_t = well_scales(mt)
subband_gap = energy_l * (airy[1] - airy[0])
valley_gap = airy[0] * (energy_t - energy_l)
mean_depth = 2 * airy[0] * length_l / 3


def upper_share(temp):
    second = np.exp(-subband_gap / (kb * temp))
    primed = 2 * np.sqrt(ml / mt) * np.exp(-valley_gap / (kb * temp))
    return (second + primed) / (1 + second + primed)


cold_share, room_share = upper_share(temperature), upper_share(room_temperature)
thermal_k = np.sqrt(2 * mt * kt) / hbar
screening_q = e**2 * density / (2 * eps_mean * kt)
angles = (np.arange(600) + 0.5) * np.pi / 600


def born_tau(screen, distance):
    q = 2 * thermal_k * t[:, None] * np.sin(angles / 2)
    integrand = (1 - np.cos(angles)) * np.exp(-2 * q * distance)
    return 1 / np.mean(integrand / (q + screen)**2, axis=1)


assert abs(hall_factor(born_tau(0.0, 0.0)) - 1.5) < 1e-8
r_screened = hall_factor(born_tau(screening_q, 0.0))
r_distant = hall_factor(born_tau(0.0, mean_depth))
r_both = hall_factor(born_tau(screening_q, mean_depth))
assert r_screened < 1.5 < r_distant
bohr = 4 * np.pi * eps_mean * hbar**2 / (mt * e**2)
eta_thermal = 1 / (thermal_k * bohr)
r_full_coulomb = hall_factor(coulomb_tau(eta_thermal / t))
assert r_strong - 1e-6 < r_full_coulomb < 1.5
phonon_ratio = hbar * sound_speed * 2 * thermal_k / kt
drift_field = current / (width * e * density * drift_mobility)
drift_ratio = drift_mobility * drift_field / np.sqrt(2 * kt / mt)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hall factor, constant lifetime", r_constant)
show("Hall factor, lifetime proportional to energy", r_linear)
show("Kinetic-equation Hall factor, short range", grid_constant, digits=6)
show("Kinetic-equation Hall factor, bare Coulomb Born", grid_linear, digits=6)
show("Linear-law Hall factor in three dimensions", r_three_dimensional)
show("Linear law <tau>/tau0", average(x))
show("Linear law <tau^2>/tau0^2", average(x**2))
show("Temperature", temperature, "K")
show("Sheet density", density / 1e4, "cm^-2")
show("Depletion charge density", depletion / 1e4, "cm^-2")
show("Drift mobility", drift_mobility * 1e4, "cm2/Vs")
show("Magnetic field", magnetic_field, "T")
show("Current", current * 1e9, "nA")
show("Hall-bar width", width * 1e6, "um")
show("In-plane mass / electron mass", mt / m0)
show("Quantization mass / electron mass", ml / m0)
show("Silicon relative permittivity", eps_si / const.epsilon_0)
show("Oxide relative permittivity", eps_ox / const.epsilon_0)
show("Thermal energy", kt / e * 1e3, "meV")
show("Mean lifetime", mean_tau * 1e12, "ps")
for name, factor in (("constant", r_constant), ("linear", r_linear)):
    show(f"Hall voltage, {name} law", factor * hall_voltage * 1e6, "uV")
    show(f"Apparent density, {name} law", density / factor / 1e4, "cm^-2")
    show(f"Hall mobility, {name} law", factor * drift_mobility * 1e4, "cm2/Vs")
show("Drift mobility times magnetic field", mu_b)
show("Linear-law Hall factor at this field", r_field, digits=5)
show("Density / thermal state density", density / state_density)
show("Linear-law Hall factor with degeneracy", r_degenerate, digits=5)
show("Surface electric field", surface_field / 1e8, "MV/cm")
show("Gap to second subband", subband_gap / e * 1e3, "meV")
show("Gap to fourfold valleys", valley_gap / e * 1e3, "meV")
show("Upper-level population at 77 K", 100 * cold_share, "%")
show("Upper-level population at 300 K, two upper levels only", 100 * room_share, "%")
show("Hall-factor multiplier if upper carriers are immobile", 1 / (1 - cold_share))
show("Screening / thermal wave number", screening_q / thermal_k)
show("Mean carrier depth", mean_depth * 1e9, "nm")
show("Born Hall factor with long-wave screening", r_screened)
show("Born Hall factor with charge distance", r_distant)
show("Born Hall factor with screening and distance", r_both)
show("Coulomb coupling eta at E = kT", eta_thermal)
show("Bare Coulomb Hall factor beyond Born", r_full_coulomb)
show("Strong-coupling Coulomb Hall factor", r_strong)
show("Sound speed, rough input", sound_speed, "m/s")
show("Backscattering phonon energy / kT", phonon_ratio)
show("Level broadening hbar/<tau> / kT", hbar / (mean_tau * kt))
show("Landau spacing / kT", hbar * e * magnetic_field / (mt * kt))
show("Driving electric field", drift_field / 100, "V/cm")
show("Drift speed / thermal speed", drift_ratio)
print("verified")
```

It prints:

```
Hall factor, constant lifetime: 1
Hall factor, lifetime proportional to energy: 1.5
Kinetic-equation Hall factor, short range: 1
Kinetic-equation Hall factor, bare Coulomb Born: 1.5
Linear-law Hall factor in three dimensions: 1.4
Linear law <tau>/tau0: 2
Linear law <tau^2>/tau0^2: 6
Temperature: 77 K
Sheet density: 5e+10 cm^-2
Depletion charge density: 1e+12 cm^-2
Drift mobility: 5000 cm2/Vs
Magnetic field: 0.1 T
Current: 100 nA
Hall-bar width: 100 um
In-plane mass / electron mass: 0.19
Quantization mass / electron mass: 0.916
Silicon relative permittivity: 11.7
Oxide relative permittivity: 3.9
Thermal energy: 6.635 meV
Mean lifetime: 0.5401 ps
Hall voltage, constant law: 124.8 uV
Apparent density, constant law: 5e+10 cm^-2
Hall mobility, constant law: 5000 cm2/Vs
Hall voltage, linear law: 187.2 uV
Apparent density, linear law: 3.333e+10 cm^-2
Hall mobility, linear law: 7500 cm2/Vs
Drift mobility times magnetic field: 0.05
Linear-law Hall factor at this field: 1.4955
Density / thermal state density: 0.04747
Linear-law Hall factor with degeneracy: 1.4912
Surface electric field: 0.1547 MV/cm
Gap to second subband: 37.63 meV
Gap to fourfold valleys: 34.66 meV
Upper-level population at 77 K: 2.637 %
Upper-level population at 300 K, two upper levels only: 58.02 %
Hall-factor multiplier if upper carriers are immobile: 1.027
Screening / thermal wave number: 0.4805
Mean carrier depth: 2.168 nm
Born Hall factor with long-wave screening: 1.317
Born Hall factor with charge distance: 2.166
Born Hall factor with screening and distance: 2.087
Coulomb coupling eta at E = kT: 2.531
Bare Coulomb Hall factor beyond Born: 1.132
Strong-coupling Coulomb Hall factor: 1.132
Sound speed, rough input: 9000 m/s
Backscattering phonon energy / kT: 0.3248
Level broadening hbar/<tau> / kT: 0.1837
Landau spacing / kT: 0.009183
Driving electric field: 0.2497 V/cm
Drift speed / thermal speed: 0.0001126
verified
```
